# Effective permittivity of randomly oriented rutile grains in a gate stack: verification in Python

```python
# Result under test: a random polycrystal of uniaxial grains, treated as
# spheres in their own effective medium, has relative permittivity
#     e = (a + sqrt(a^2 + 8 a c)) / 4,
# a = permittivity across the tetragonal axis, c = along it.
# The formula is compared with surface-charge integration, a numerical
# orientation average, and full field solutions in Voronoi polycrystals.
# A rutile/SiO2 gate stack then serves as the worked example.
import numpy as np
from scipy import constants as const
from scipy.fft import rfftn, irfftn
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.spatial import cKDTree

a, c = 86.0, 170.0


def effective(across, along):
    return (across + np.sqrt(across**2 + 8 * across * along)) / 4


e = effective(a, c)
arithmetic = (2 * a + c) / 3
harmonic = 3 / (2 / a + 1 / c)
factor_a = 3 * e / (a + 2 * e)
factor_c = 3 * e / (c + 2 * e)

# Directions and weights for integrals over the unit sphere
cosines, weights = np.polynomial.legendre.leggauss(60)
angles = 2 * np.pi * np.arange(120) / 120
ct, ph = np.meshgrid(cosines, angles, indexing="ij")
st = np.sqrt(1 - ct**2)
directions = np.stack([st * np.cos(ph), st * np.sin(ph), ct], -1).reshape(-1, 3)
solid_angle = np.repeat(weights, 120) * 2 * np.pi / 120


def grain_tensor(axis):
    return a * np.eye(3) + (c - a) * np.outer(axis, axis)


# Field of the surface charge P.n of a unit sphere, at an off-centre point
point = np.array([0.2, -0.3, 0.25])
separation = point - directions
kernel = separation / np.linalg.norm(separation, axis=1)[:, None]**3
charge_field = np.einsum("q,qi,qj->ij", solid_angle, kernel, directions)
charge_field /= 4 * np.pi
assert np.allclose(charge_field, -np.eye(3) / 3, atol=1e-8)

# Inner field of a tilted grain: E = E0 + charge_field (eps - e) E / e
tilted_axis = np.array([1.0, 2.0, 2.0]) / 3
tensor = grain_tensor(tilted_axis)
inner = np.linalg.inv(np.eye(3) - charge_field @ (tensor - e * np.eye(3)) / e)
projector = np.outer(tilted_axis, tilted_axis)
predicted = factor_a * (np.eye(3) - projector) + factor_c * projector
assert np.allclose(inner, predicted, atol=1e-7)

# Self-consistent condition solved with an explicit orientation average
all_tensors = a * np.eye(3) + (c - a) * np.einsum(
    "qi,qj->qij", directions, directions)


def mean_inner_field(host):
    fields = 3 * host * np.linalg.inv(all_tensors + 2 * host * np.eye(3))
    return np.einsum("q,qij->ij", solid_angle, fields) / (4 * np.pi)


numerical_root = brentq(lambda h: mean_inner_field(h)[2, 2] - 1, 20, 400)
assert abs(numerical_root - e) < 1e-7
assert np.allclose(mean_inner_field(e), np.eye(3), atol=1e-9)
mean_displacement = np.einsum(
    "q,qij->ij", solid_angle,
    all_tensors @ (3 * e * np.linalg.inv(all_tensors + 2 * e * np.eye(3)))
) / (4 * np.pi)
assert np.allclose(mean_displacement, e * np.eye(3), atol=1e-7)
assert harmonic < e < arithmetic


def solve_cell(axis_field):
    """Effective tensor of a periodic cell: curl E = 0, div(eps E) = 0."""
    n = axis_field.shape[1]
    full = np.fft.fftfreq(n) * n
    half = np.fft.rfftfreq(n) * n
    k = np.array(np.meshgrid(full, full, half, indexing="ij"))
    k2 = np.sum(k**2, axis=0)
    k2[0, 0, 0] = 1.0

    def displacement(field):
        along = np.sum(axis_field * field, axis=0)
        return a * field + (c - a) * axis_field * along

    def gradient_part(field):
        spectrum = rfftn(field, axes=(1, 2, 3))
        spectrum = k * (np.sum(k * spectrum, axis=0) / k2)
        return irfftn(spectrum, s=(n, n, n), axes=(1, 2, 3))

    result = np.zeros((3, 3))
    for j in range(3):
        field = np.zeros_like(axis_field)
        field[j] = 1.0
        residual = -gradient_part(displacement(field))
        search = residual.copy()
        norm = np.sum(residual**2)
        target = 1e-10 * a**2 * n**3
        for _ in range(100):
            if norm < target:
                break
            image = gradient_part(displacement(search))
            step = norm / np.sum(search * image)
            field += step * search
            residual -= step * image
            new_norm = np.sum(residual**2)
            search = residual + new_norm / norm * search
            norm = new_norm
        assert norm < target
        result[:, j] = displacement(field).mean(axis=(1, 2, 3))
    return result


# Solver check: laminate of layers with axis along x or along z
laminate = np.zeros((3, 15, 15, 15))
laminate[0, :6] = 1.0
laminate[2, 6:] = 1.0
share = 6 / 15
exact_laminate = np.diag([1 / (share / c + (1 - share) / a), a,
                          share * a + (1 - share) * c])
assert np.allclose(solve_cell(laminate), exact_laminate, atol=0.01)


def polycrystal(seed, n, grains=64):
    rng = np.random.default_rng(seed)
    centres = rng.random((grains, 3))
    axes = rng.normal(size=(grains, 3))
    axes /= np.linalg.norm(axes, axis=1)[:, None]
    x = (np.arange(n) + 0.5) / n
    voxels = np.array(np.meshgrid(x, x, x, indexing="ij")).reshape(3, -1).T
    owner = cKDTree(centres, boxsize=1.0).query(voxels)[1]
    axis_field = np.ascontiguousarray(axes[owner].T).reshape(3, n, n, n)
    return np.trace(solve_cell(axis_field)) / 3


seeds = range(4)
coarse = np.array([polycrystal(s, 27) for s in seeds])
fine = np.array([polycrystal(s, 45) for s in seeds])
# Tolerance 1: finite number of grains and voxels; both simple means
# (about 103 and 114) lie far outside it.
assert abs(fine.mean() - e) < 1.0
assert abs(fine.mean() - coarse.mean()) < 0.6

# Worked example: rough values for an experimental TiO2 gate stack
film, oxide, k_oxide, voltage = 20.0, 2.0, 3.9, 1.0   # nm, nm, -, V


def film_eot(permittivity):
    return k_oxide * film / permittivity


stack_eot = oxide + film_eot(e)
capacitance = const.epsilon_0 * k_oxide / (stack_eot * 1e-9) * 100  # uF/cm2
oxide_field = 10 * voltage / stack_eot                             # MV/cm
film_field = oxide_field * k_oxide / e
oxide_drop = oxide_field * oxide / 10
assert abs(oxide_drop + film_field * film / 10 - voltage) < 1e-12

# Sizes of neglected effects, from rough inputs
grain, boundary, k_boundary = 10.0, 0.5, 30.0          # nm, nm, -
with_boundaries = 1 / ((1 - boundary / grain) / e
                       + boundary / grain / k_boundary)
mean_cos2 = 0.40
texture_shift = (c - a) * (mean_cos2 - 1 / 3)
column_capacitance = quad(
    lambda u: 1 / (oxide + film_eot(a + (c - a) * u**2)), 0, 1)[0]
column_eot = 1 / column_capacitance
column_permittivity = k_oxide * film / (column_eot - oxide)
slope, warming = -0.001, 60.0                          # 1/K, K
warm = effective(a * (1 + slope * warming), c * (1 + slope * warming))
charge_depth, k_silicon = 1.0, 11.7                    # nm, -
depth_eot = charge_depth * k_oxide / k_silicon
breakdown = 10.0                                       # MV/cm
leaky_field = 10 * voltage / oxide

# Direct tunnelling through the SiO2 barrier (WKB, trapezoidal barrier)
barrier, mass_ratio, attempt_rate = 3.1, 0.5, 1e13     # eV, -, 1/s
assert oxide_drop < barrier
wave_unit = np.sqrt(2 * mass_ratio * const.m_e * const.e) / const.hbar * 1e-9
exponent = 2 * wave_unit * quad(
    lambda z: np.sqrt(barrier - oxide_drop * z / oxide), 0, oxide)[0]
closed_exponent = (4 * wave_unit * oxide / (3 * oxide_drop)
                   * (barrier**1.5 - (barrier - oxide_drop)**1.5))
assert abs(exponent - closed_exponent) < 1e-8
transmission = np.exp(-exponent)
charge = const.epsilon_0 * k_oxide * oxide_field * 1e8 * 100  # uC/cm2
leakage = charge * 1e-6 * attempt_rate * transmission         # A/cm2

print(f"permittivity across axis, along axis: {a:.0f}, {c:.0f}")
print(f"quadratic: e^2 - {a/2:.0f} e - {a*c/2:.0f} = 0")
print(f"self-consistent permittivity: {e:.2f}")
print(f"root from numerical orientation average: {numerical_root:.2f}")
print(f"harmonic mean: {harmonic:.2f}")
print(f"arithmetic mean: {arithmetic:.2f}")
print(f"field factor across axis: {factor_a:.4f}")
print(f"field factor along axis: {factor_c:.4f}")
print("Voronoi cells, 64 grains each, 45^3 voxels:",
      " ".join(f"{v:.2f}" for v in fine))
print(f"Voronoi mean, 45^3 voxels: {fine.mean():.2f}")
print(f"Voronoi mean, 27^3 voxels: {coarse.mean():.2f}")
print(f"film and SiO2 thickness: {film:.0f} nm, {oxide:.0f} nm")
print(f"SiO2 permittivity: {k_oxide}; stack voltage: {voltage:.1f} V")
print(f"film EOT: {film_eot(e):.3f} nm")
print(f"film EOT, arithmetic mean: {film_eot(arithmetic):.3f} nm")
print(f"film EOT, harmonic mean: {film_eot(harmonic):.3f} nm")
print(f"stack EOT: {stack_eot:.3f} nm")
print(f"SiO2 share of stack EOT: {100*oxide/stack_eot:.1f} %")
print(f"stack capacitance: {capacitance:.3f} uF/cm2")
print(f"SiO2 field: {oxide_field:.2f} MV/cm; drop: {oxide_drop:.3f} V")
print(f"mean film field: {film_field:.3f} MV/cm")
print("Neglected effects (rough inputs)")
print(f"grain size, boundary width: {grain:.0f} nm, {boundary:.1f} nm")
print(f"boundary permittivity: {k_boundary:.0f}")
print(f"permittivity with boundaries in series: {with_boundaries:.1f}")
print(f"film EOT with boundaries: {film_eot(with_boundaries):.3f} nm")
print(f"texture, mean cos^2 to normal: {mean_cos2:.2f} (random 0.333)")
print(f"texture shift of arithmetic mean: {texture_shift:+.1f}")
print(f"wide columns, film permittivity: {column_permittivity:.2f}")
print(f"wide columns, stack EOT: {column_eot:.3f} nm")
print(f"thermal slope, warming: {100*slope:.1f} %/K, {warming:.0f} K")
print(f"permittivity after warming: {warm:.1f}")
print(f"film EOT after warming: {film_eot(warm):.3f} nm")
print(f"charge depth in Si: {charge_depth:.1f} nm; Si permittivity: {k_silicon}")
print(f"EOT added by charge depth: {depth_eot:.3f} nm")
print(f"SiO2 breakdown field, rough: {breakdown:.0f} MV/cm")
print(f"SiO2 field / breakdown field: {oxide_field/breakdown:.2f}")
print(f"SiO2 field if film conducts: {leaky_field:.1f} MV/cm")
print(f"SiO2 barrier: {barrier} eV; mass: {mass_ratio} electron masses")
print(f"WKB exponent: {exponent:.2f}; transmission: {transmission:.1e}")
print(f"charge: {charge:.2f} uC/cm2; attempt rate: {attempt_rate:.0e} 1/s")
print(f"tunnel current, crude estimate: {leakage:.0e} A/cm2")
print("checks complete")
```

Output:

```
permittivity across axis, along axis: 86, 170
quadratic: e^2 - 43 e - 7310 = 0
self-consistent permittivity: 109.66
root from numerical orientation average: 109.66
harmonic mean: 102.96
arithmetic mean: 114.00
field factor across axis: 1.0775
field factor along axis: 0.8450
Voronoi cells, 64 grains each, 45^3 voxels: 109.91 109.90 109.73 109.71
Voronoi mean, 45^3 voxels: 109.81
Voronoi mean, 27^3 voxels: 109.81
film and SiO2 thickness: 20 nm, 2 nm
SiO2 permittivity: 3.9; stack voltage: 1.0 V
film EOT: 0.711 nm
film EOT, arithmetic mean: 0.684 nm
film EOT, harmonic mean: 0.758 nm
stack EOT: 2.711 nm
SiO2 share of stack EOT: 73.8 %
stack capacitance: 1.274 uF/cm2
SiO2 field: 3.69 MV/cm; drop: 0.738 V
mean film field: 0.131 MV/cm
Neglected effects (rough inputs)
grain size, boundary width: 10 nm, 0.5 nm
boundary permittivity: 30
permittivity with boundaries in series: 96.8
film EOT with boundaries: 0.806 nm
texture, mean cos^2 to normal: 0.40 (random 0.333)
texture shift of arithmetic mean: +5.6
wide columns, film permittivity: 110.23
wide columns, stack EOT: 2.708 nm
thermal slope, warming: -0.1 %/K, 60 K
permittivity after warming: 103.1
film EOT after warming: 0.757 nm
charge depth in Si: 1.0 nm; Si permittivity: 11.7
EOT added by charge depth: 0.333 nm
SiO2 breakdown field, rough: 10 MV/cm
SiO2 field / breakdown field: 0.37
SiO2 field if film conducts: 5.0 MV/cm
SiO2 barrier: 3.1 eV; mass: 0.5 electron masses
WKB exponent: 23.93; transmission: 4.1e-11
charge: 1.27 uC/cm2; attempt rate: 1e+13 1/s
tunnel current, crude estimate: 5e-04 A/cm2
checks complete
```
